# An Excited Emitter Before a Mirror: Delay Equation and Trapped Population: test program

```python
"""
Excited emitter before a perfect mirror in a one-dimensional waveguide.
Result under test: at a node of the resonant field the excited population
tends to 1/(1 + Gamma*tau/2)**2.
Gamma : population decay rate without mirror (both directions), 1/ns
tau   : round-trip time emitter-mirror-emitter, ns
gamma : Gamma/2, amplitude decay rate, 1/ns
omega0: transition angular frequency, rad/ns; a node has omega0*tau = 2 pi n
Positions are measured as travel times (x/v) in ns.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import gammaln, xlogy

Gamma = 0.5
tau = 2.0
frequency = 5.0          # GHz
velocity = 0.1           # m/ns
omega0 = 2 * np.pi * frequency
gamma = Gamma / 2
g_tau = gamma * tau


def series_amplitude(t):
    """Sum over completed round trips, at a node."""
    total = 0.0
    for n in range(int(np.floor(t / tau + 1e-12)) + 1):
        x = gamma * max(t - n * tau, 0.0)
        total += np.exp(xlogy(n, x) - x - gammaln(n + 1))
    return total


def step_delay_equation(delay, phase, windows, per_window=400):
    """Trapezoidal time stepping of the delay equation itself."""
    h = delay / per_window
    a = gamma * h / 2
    factor = complex(np.exp(1j * phase))
    c = [1.0 + 0.0j]
    for k in range(windows * per_window):
        source = 0.0
        if k >= per_window:
            source = factor * (c[k - per_window] + c[k + 1 - per_window])
        c.append(((1 - a) * c[k] + a * source) / (1 + a))
    return h * np.arange(len(c)), np.array(c)


def diagonalize_modes(delay, count=1500):
    """Emitter plus standing-wave modes with frequencies 0 to 2*omega0."""
    spacing = 2 * omega0 / count
    omega = (np.arange(count) + 0.5) * spacing
    coupling = np.sqrt(Gamma * spacing / np.pi) * np.sin(omega * delay / 2)
    H = np.diag(np.concatenate(([omega0], omega)))
    H[0, 1:] = coupling
    H[1:, 0] = coupling
    energy, vectors = np.linalg.eigh(H)
    return omega, spacing, energy, vectors


def mode_population(energy, vectors, times):
    weights = vectors[0] ** 2
    return np.abs(np.exp(-1j * np.outer(times, energy)) @ weights) ** 2


# Round-trip series against direct stepping of the delay equation
times, stepped = step_delay_equation(tau, 0.0, 20)
sample = np.arange(0, len(times), 37)
series = np.array([series_amplitude(t) for t in times[sample]])
series_error = np.max(np.abs(series - stepped[sample]))
assert series_error < 1e-5

# Conserved quantity, by quadrature of the series
conserved = []
for t in (1.0, 3.0, 5.0, 11.0):
    start = max(t - tau, 0.0)
    kinks = [m * tau for m in range(1, 7) if start < m * tau < t]
    edges = [start] + kinks + [t]
    area = sum(quad(series_amplitude, lo, hi)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))
    conserved.append(series_amplitude(t) + gamma * area)
assert np.allclose(conserved, 1.0, atol=1e-8)

# Spread of the amplitude shrinks from window to window
spreads = []
for m in range(6):
    window = [series_amplitude(t)
              for t in np.linspace(m * tau, (m + 1) * tau, 401)]
    spreads.append(max(window) - min(window))
ratios = np.array(spreads[1:]) / np.array(spreads[:-1])
contraction = 1 - np.exp(-g_tau)
assert np.all(ratios <= contraction)

# Trapped population over a range of delays
scan = []
for product in (0.1, 0.5, 1.0, 2.0, 5.0):
    _, c = step_delay_equation(product / gamma, 0.0, 60)
    formula = 1 / (1 + product) ** 2
    numeric = abs(c[-1]) ** 2
    assert abs(numeric - formula) < 1e-6
    scan.append((product, formula, numeric))

# Full mode model; the band is symmetric about omega0, so the frequency shift
# cancels and finite bandwidth gives errors of order Gamma/(pi*omega0)
omega, spacing, energy, vectors = diagonalize_modes(tau)
mode_pop = mode_population(energy, vectors, times[sample])
mode_error = np.max(np.abs(mode_pop - series ** 2))
assert mode_error < 0.02
bound_weight = np.max(vectors[0] ** 2)
p = 1 / (1 + g_tau)
assert abs(bound_weight - p) < 0.006

# Photon probability between mirror and emitter, and just beyond it
late = 40.0
state = vectors @ (np.exp(-1j * energy * late) * vectors[0])


def photon_probability(start, stop, points):
    dx = (stop - start) / points
    x = start + (np.arange(points) + 0.5) * dx
    field = np.sqrt(2 * spacing / np.pi) * (
        np.sin(np.outer(x, omega)) @ state[1:])
    return np.sum(np.abs(field) ** 2) * dx


late_pop = abs(state[0]) ** 2
inside = photon_probability(0.0, tau / 2, 600)
beyond = photon_probability(tau / 2 + 0.1, 5.0, 2000)
trapped_photon = g_tau * p ** 2
assert abs(late_pop - p ** 2) < 0.01
assert abs(inside - trapped_photon) < 0.01
assert beyond < 0.005
assert abs(1 - late_pop - inside - (1 - p)) < 0.015

# Away from a node: displaced emitter, a quarter cycle of extra phase
tau_off = 2.05
t_off, c_off = step_delay_equation(tau_off, omega0 * tau_off, 20)
pick = np.arange(0, len(t_off), 37)
_, _, energy_off, vectors_off = diagonalize_modes(tau_off)
pop_off = mode_population(energy_off, vectors_off, t_off[pick])
off_error = np.max(np.abs(pop_off - np.abs(c_off[pick]) ** 2))
assert off_error < 0.02
assert abs(c_off[-1]) ** 2 < 1e-3

# Slow leak for a small phase error
phi = 0.1
t_leak, c_leak = step_delay_equation(tau, phi, 100)
half = len(t_leak) // 2
leak_numeric = (-2 * np.log(abs(c_leak[-1]) / abs(c_leak[half]))
                / (t_leak[-1] - t_leak[half]))
leak_formula = Gamma * phi ** 2 / (2 * (1 + g_tau) ** 3)
assert abs(leak_numeric / leak_formula - 1) < 0.02

print(f"Gamma = {Gamma:.3f} 1/ns, gamma = {gamma:.3f} 1/ns")
print(f"tau = {tau:.3f} ns, gamma*tau = {g_tau:.3f}")
print(f"transition frequency = {frequency:.3f} GHz")
print(f"omega0 = {omega0:.4f} rad/ns, Gamma/omega0 = {Gamma/omega0:.4f}")
print(f"node number n = {omega0*tau/(2*np.pi):.3f}")
print(f"wave speed = {velocity:.3f} m/ns")
print(f"emitter-mirror distance = {velocity*tau/2:.3f} m")
print("t (ns), amplitude, population, population without mirror:")
for t in (1.0, 2.0, 3.0, 4.0, 6.0, 10.0, 20.0):
    c = series_amplitude(t)
    print(f"  {t:5.1f}  {c:.6f}  {c*c:.6f}  {np.exp(-Gamma*t):.6f}")
print(f"limit of amplitude = {p:.6f}")
print(f"trapped excited population = {p**2:.6f}")
print(f"trapped photon probability = {trapped_photon:.6f}")
print(f"escaped photon probability = {1-p:.6f}")
print(f"window contraction bound = {contraction:.4f}")
print(f"largest observed window ratio = {ratios.max():.4f}")
print("gamma*tau, trapped population: formula, time stepping:")
for product, formula, numeric in scan:
    print(f"  {product:.1f}  {formula:.6f}  {numeric:.6f}")
print(f"largest series-stepping amplitude gap = {series_error:.1e}")
print(f"number of modes in mode model = {len(omega)}")
print(f"mode model: bound-state emitter weight = {bound_weight:.4f}")
print(f"mode model: excited population at {late:.0f} ns = {late_pop:.4f}")
print(f"mode model: photon between mirror and emitter = {inside:.4f}")
print(f"mode model: photon from {tau/2+0.1:.1f} to 5.0 ns = {beyond:.1e}")
print(f"mode model: largest sampled population gap at node = {mode_error:.4f}")
print(f"off node: tau = {tau_off:.3f} ns, largest sampled gap = {off_error:.4f}")
print(f"off node: population at {t_off[-1]:.1f} ns = "
      f"{abs(c_off[-1])**2:.1e}")
print(f"phase error = {phi:.2f} rad")
print(f"leak rate, formula = {leak_formula:.4e} 1/ns")
print(f"leak rate, time stepping = {leak_numeric:.4e} 1/ns")
print(f"leak lifetime from formula = {1/leak_formula:.0f} ns")
print("all assertions hold")
```

Running it gives:

```
Gamma = 0.500 1/ns, gamma = 0.250 1/ns
tau = 2.000 ns, gamma*tau = 0.500
transition frequency = 5.000 GHz
omega0 = 31.4159 rad/ns, Gamma/omega0 = 0.0159
node number n = 10.000
wave speed = 0.100 m/ns
emitter-mirror distance = 0.100 m
t (ns), amplitude, population, population without mirror:
    1.0  0.778801  0.606531  0.606531
    2.0  0.606531  0.367879  0.367879
    3.0  0.667067  0.444978  0.223130
    4.0  0.671145  0.450435  0.135335
    6.0  0.666826  0.444657  0.049787
   10.0  0.666670  0.444449  0.006738
   20.0  0.666667  0.444444  0.000045
limit of amplitude = 0.666667
trapped excited population = 0.444444
trapped photon probability = 0.222222
escaped photon probability = 0.333333
window contraction bound = 0.3935
largest observed window ratio = 0.1864
gamma*tau, trapped population: formula, time stepping:
  0.1  0.826446  0.826446
  0.5  0.444444  0.444444
  1.0  0.250000  0.250000
  2.0  0.111111  0.111111
  5.0  0.027778  0.027778
largest series-stepping amplitude gap = 4.9e-08
number of modes in mode model = 1500
mode model: bound-state emitter weight = 0.6689
mode model: excited population at 40 ns = 0.4475
mode model: photon between mirror and emitter = 0.2210
mode model: photon from 1.1 to 5.0 ns = 4.5e-05
mode model: largest sampled population gap at node = 0.0078
off node: tau = 2.050 ns, largest sampled gap = 0.0080
off node: population at 41.0 ns = 2.0e-04
phase error = 0.10 rad
leak rate, formula = 7.4074e-04 1/ns
leak rate, time stepping = 7.4092e-04 1/ns
leak lifetime from formula = 1350 ns
all assertions hold
```
